# Sharp-interface limit of the driven Allen–Cahn equation

A phase-field front obeying
$$
\partial_t\phi = L\left[\varepsilon^2\nabla^2\phi - W g'(\phi) + h'(\phi)\,\Delta g\right] \tag{1}
$$
moves, at first order in the ratio of interface width to front size, with the normal velocity
$$
V = m\,(\Delta g-\sigma\kappa),\qquad \sigma=\varepsilon^2\int_{-\infty}^{\infty}\left(\frac{d\phi_0}{dx}\right)^2dx,\qquad m=\frac{L\varepsilon^2}{\sigma}. \tag{2}
$$
Here $\phi_0$ is the profile of a flat front without driving force. The shape of $h$ does not enter $V$ at this order, provided $h(1)-h(0)=1$.

## 1. Premises and conventions

**Phases.** $\phi=1$ is the crystal and $\phi=0$ the amorphous phase. Temperature and composition are uniform, and the interface is isotropic. $L$, $\varepsilon$, $W$ and $\Delta g$ are constants, the first three positive.

**Energy.** Equation (1) is the gradient flow $\partial_t\phi=-L\,\delta F/\delta\phi$ of
$$
F=\int\left[\tfrac12\varepsilon^2|\nabla\phi|^2+W g(\phi)-h(\phi)\,\Delta g\right]d^3x .
$$
The bulk energy density of the crystal minus that of the amorphous phase is $-\Delta g\,[h(1)-h(0)]=-\Delta g$. A positive $\Delta g$ therefore favours the crystal.

**Double well.** $g$ is smooth and dimensionless, with $g(0)=g(1)=0$, $g'(0)=g'(1)=0$, $g''(0)>0$, $g''(1)>0$, and $g>0$ for $0<\phi<1$.

**Interpolation.** $h$ is smooth, with $h(1)-h(0)=1$ and $h'(0)=h'(1)=0$. The constant states $\phi=0$ and $\phi=1$ then both solve (1) for any $\Delta g$.

**Geometry.** The front is the smooth surface $\phi=1/2$. Its unit normal $\mathbf n$ points from the crystal into the amorphous phase, and $V$ is positive when the crystal grows. The curvature is $\kappa=\nabla\cdot\mathbf n$, the sum of the principal curvatures, so a spherical crystal of radius $R$ has $\kappa=2/R$.

## 2. Scaling

Let $R_0$ be a length typical of the front, such as its radius of curvature. Balancing the gradient and well terms in (1) gives the interface length $\ell=\varepsilon/\sqrt W$. The small parameter is
$$
\delta=\frac{\ell}{R_0}=\frac{\varepsilon}{R_0\sqrt W}.
$$
Measure lengths in $R_0$ and times in $R_0^2/(L\varepsilon^2)$, and write $T$ for the scaled time. Dividing (1) by $LW$ gives
$$
\delta^2\partial_T\phi=\delta^2\nabla^2\phi-g'(\phi)+\delta\,G\,h'(\phi),\qquad G=\frac{\Delta g}{\delta W}. \tag{3}
$$
We hold $G$ fixed as $\delta\to0$. This means that $\Delta g/W$ is of order $\delta$, which lets the driving force and the curvature enter at the same order.

The scaled velocity and curvature are
$$
v=\frac{V R_0}{L\varepsilon^2},\qquad k=R_0\kappa .
$$

## 3. Coordinates attached to the front

Let $r$ be the scaled signed distance to the front, positive in the amorphous phase, and let $z=r/\delta$. Near the front, $\phi$ is a function of $z$, of two coordinates $\mathbf s$ that are constant along each normal, and of $T$. Three facts convert (3).

1. When the front advances, the distance from a fixed point ahead of it shrinks at the rate $v$, so $\partial_T r=-v$. Hence $\partial_T\phi=-\delta^{-1}v\,\partial_z\phi+O(1)$.
2. For a distance function $|\nabla r|=1$, and $\nabla r\cdot\nabla s_i=0$. Hence
$$
\nabla^2\phi=\delta^{-2}\partial_z^2\phi+\delta^{-1}(\nabla^2r)\,\partial_z\phi+O(1).
$$
3. With principal curvatures $k_1,k_2$ of the front,
$$
\nabla^2r=\frac{k_1}{1+k_1r}+\frac{k_2}{1+k_2r}=k+O(\delta z).
$$

Inserted in (3), they give
$$
-\delta v\,\partial_z\phi=\partial_z^2\phi+\delta k\,\partial_z\phi-g'(\phi)+\delta G h'(\phi)+O(\delta^2). \tag{4}
$$

We assume that the solution can be expanded as $\phi=\phi_0+\delta\phi_1+O(\delta^2)$, with $v$ and $k$ denoting their leading values from here on. Away from the front, $\phi$ equals 1 on the crystal side and 0 on the amorphous side. Matching to these constants requires
$$
\phi_0\to1\ (z\to-\infty),\qquad \phi_0\to0\ (z\to+\infty),\qquad \phi_1,\ \phi_1'\to0\ (z\to\pm\infty).
$$
Since the front is the surface $\phi=1/2$, also $\phi_0(0)=1/2$ and $\phi_1(0)=0$. Primes on $\phi_0$ and $\phi_1$ mean $d/dz$.

## 4. Leading order: the resting profile

At order $\delta^0$, equation (4) reads
$$
\phi_0''=g'(\phi_0). \tag{5}
$$
Multiply by $\phi_0'$ and integrate. The constant of integration vanishes because $\phi_0'$ and $g$ both vanish far away:
$$
\tfrac12\phi_0'^2=g(\phi_0),\qquad \phi_0'=-\sqrt{2g(\phi_0)}. \tag{6}
$$
The sign follows from the fall from 1 to 0. Define
$$
s=\int_{-\infty}^{\infty}\phi_0'^2\,dz=\int_0^1\sqrt{2g(\phi)}\,d\phi .
$$

**Meaning of $\sigma$.** In physical units $x=\ell z$, so $\sigma=\varepsilon^2s/\ell=\varepsilon\sqrt W\,s$. By (6), the gradient and well energies are equal at each point of the profile. The energy per area of the flat front at $\Delta g=0$ is therefore
$$
\int\left[\tfrac12\varepsilon^2\left(\frac{d\phi_0}{dx}\right)^2+Wg(\phi_0)\right]dx=\varepsilon^2\int\left(\frac{d\phi_0}{dx}\right)^2dx=\sigma .
$$

## 5. First order: the solvability condition

At order $\delta^1$, use $g'(\phi_0+\delta\phi_1)=g'(\phi_0)+\delta g''(\phi_0)\phi_1+O(\delta^2)$ in (4) and collect terms:
$$
\phi_1''-g''(\phi_0)\phi_1=S,\qquad S=-(v+k)\phi_0'-G\,h'(\phi_0). \tag{7}
$$
Differentiating (5) shows that $\phi_0'$ solves the homogeneous equation:
$$
\phi_0'''-g''(\phi_0)\phi_0'=0. \tag{8}
$$

**Necessity.** Multiply (7) by $\phi_0'$, integrate over $z$, and integrate by parts twice:
$$
\int\phi_0'S\,dz=\Big[\phi_0'\phi_1'-\phi_0''\phi_1\Big]_{-\infty}^{\infty}+\int\phi_1\left[\phi_0'''-g''(\phi_0)\phi_0'\right]dz=0 .
$$
The bracket vanishes by the matching conditions and the last integral by (8). Now evaluate the left side with the definition of $S$:
$$
0=-(v+k)\int\phi_0'^2dz-G\int h'(\phi_0)\phi_0'\,dz=-(v+k)s-G\,[h(0)-h(1)].
$$
The integrand $h'(\phi_0)\phi_0'$ is the total derivative $dh(\phi_0)/dz$, so its integral depends on the end values of $h$ and not on the path between them. With $h(1)-h(0)=1$,
$$
v=\frac{G}{s}-k. \tag{9}
$$

**Sufficiency.** When (9) holds, a suitable $\phi_1$ exists. By (6), $\phi_0'$ has no zero, so we may write $\phi_1=\phi_0'q$. Equation (7), multiplied by $\phi_0'$ and simplified with (8), becomes
$$
\left(\phi_0'^2q'\right)'=\phi_0'S,\qquad q'(z)=\frac{1}{\phi_0'^2}\int_{-\infty}^{z}\phi_0'S\,dz',\qquad q(0)=0. \tag{10}
$$
In each tail $\phi_0'$ decays as $e^{-\lambda|z|}$, with $\lambda^2$ equal to $g''$ at the well concerned. $S$ decays at least as fast, because $h'(0)=h'(1)=0$. The integral in (10) is then $O(e^{-2\lambda|z|})$ in the left tail. It is so in the right tail too, because the integral over all $z$ is zero. Thus $q'$ is bounded, $q$ grows at most linearly, and $\phi_1=\phi_0'q$ tends to zero on both sides, as matching requires.

## 6. Back to physical units

Insert the definitions of $v$, $k$ and $G$ into (9):
$$
V=\frac{L\varepsilon^2}{R_0}\left(\frac{\Delta g}{\delta W s}-R_0\kappa\right).
$$
Since $R_0\delta Ws=\varepsilon\sqrt W\,s=\sigma$, the auxiliary length $R_0$ cancels:
$$
V=L\varepsilon^2\left(\frac{\Delta g}{\sigma}-\kappa\right)=\frac{L\varepsilon^2}{\sigma}\,(\Delta g-\sigma\kappa).
$$
This is (2). Two consequences follow.

- The coefficient of $-\kappa$ is $m\sigma=L\varepsilon^2$, which contains neither $W$ nor the shape of $g$.
- For a spherical crystal,
$$
V=m\,\Delta g\left(1-\frac{R^*}{R}\right),\qquad R^*=\frac{2\sigma}{\Delta g}. \tag{11}
$$
For $\Delta g>0$, the crystal grows if $R>R^*$ and shrinks if $R<R^*$.

## 7. The quartic well and two choices of $h$

Take $g=\phi^2(1-\phi)^2$ and abbreviate $p=\phi_0(1-\phi_0)$. Equation (6) becomes $\phi_0'=-\sqrt2\,p$. With $\phi_0(0)=1/2$ its solution, in terms of the physical distance $x$ from the front, is
$$
\phi_0=\frac{1}{1+e^{x/b}},\qquad b=\frac{\varepsilon}{\sqrt{2W}} .
$$
Further, $s=\sqrt2\int_0^1\phi(1-\phi)\,d\phi=\sqrt2/6$, which gives
$$
\sigma=\frac{\varepsilon\sqrt{2W}}{6}=\frac{\varepsilon^2}{6b},\qquad m=6Lb. \tag{12}
$$
By (9), $v+k=G/s=3\sqrt2\,G$, so the first part of $S$ is $-(v+k)\phi_0'=6Gp$.

**Cubic choice.** $h_3=\phi^2(3-2\phi)$ has $h_3'=6\phi(1-\phi)$. Then $S=6Gp-6Gp=0$ and $\phi_1=0$. For a flat front the result even holds without expansion. Insert $\phi=\phi_0(x-Vt)$ into (1). The gradient and well terms cancel, the left side is $V\phi(1-\phi)/b$, and the driving term is $6L\,\Delta g\,\phi(1-\phi)$. Hence $V=6Lb\,\Delta g=m\,\Delta g$.

**Quintic choice.** $h_5=\phi^3(10-15\phi+6\phi^2)$ has $h_5'=30\phi^2(1-\phi)^2$. Then $S=6Gp-30Gp^2$. Since $\phi_0'dz=d\phi_0$, the integral in (10) is
$$
\int_{-\infty}^{z}\phi_0'S\,dz'=G\,[h_3(\phi_0)-h_5(\phi_0)]=3G\,p^2(1-2\phi_0).
$$
Dividing by $\phi_0'^2=2p^2$ gives $q'=\tfrac32G(1-2\phi_0)$. Because $dp/dz=(1-2\phi_0)\phi_0'=-\sqrt2\,p\,(1-2\phi_0)$, this integrates to $q=-\dfrac{3G}{2\sqrt2}\ln(4p)$, and
$$
\phi_1=\phi_0'q=\tfrac32\,G\,p\ln(4p). \tag{13}
$$
The two choices give the same velocity at this order but different profiles. With $\delta G=\Delta g/W$, the first-order change of the profile is $\tfrac32(\Delta g/W)\,p\ln(4p)$. Its magnitude is largest where $\ln(4p)=-1$, that is, at $p=1/(4e)$, and there equals $3|\Delta g|/(8eW)$.

## 8. Numerical illustration: a crystallite in amorphous Ge₂Sb₂Te₅

Consider a spherical crystallite of radius $R=$ 20 nm growing into amorphous Ge₂Sb₂Te₅ at fixed temperature. The model uses the quartic well and the premises of Section 1. Its four parameters are assumed round values, so the results belong to the model and are not measured properties of the compound.

| Assumed parameter | Value | Unit |
|---|---|---|
| $\varepsilon^2$ | 10⁻¹⁰ | J/m |
| $W$ | 8 × 10⁸ | J/m³ |
| $L$ | 10 | m³/(J s) |
| $\Delta g$ | 4 × 10⁷ | J/m³ |

**Small parameters.** With $R_0=R$, the interface length is $\ell=$ 0.354 nm, so $\delta=$ 0.0177. The driving force gives $\Delta g/W=$ 0.0500. Both ratios are below one tenth, and $G=$ 2.83.

**Interface.** The profile length is $b=$ 0.250 nm. Equation (12) gives $\sigma=$ 0.0667 J/m² and $m=$ 1.50 × 10⁻⁸ m⁴/(J s).

**Velocity.** A flat front moves at $m\,\Delta g=$ 0.600 m/s. The critical radius is $R^*=$ 3.33 nm, smaller than $R$, so the crystallite grows. Equation (11) gives
$$
V=m\,\Delta g\left(1-\frac{R^*}{R}\right),
$$
which is 0.500 m/s.

**Choice of $h$.** This velocity is the same for $h_3$ and $h_5$ at first order. Choosing $h_5$ changes the profile, at first order, by at most 0.00690 in $\phi$.